# Why a Common Anion Does Not Guarantee a Small Valence Offset: a program that tests the result

```python
"""
Result under test: in zinc blende, a common anion p level does not imply a
common valence maximum. Cation d states of t2 symmetry repel the anion p state:
a filled d shell below pushes the edge up, an empty d shell above pushes it down.

Symbols (energies in eV, anion p level = 0):
  eps_c, eps_d : cation p and cation d levels
  T, W         : anion p coupling at Gamma to cation p and to cation d(t2)
  E0, E        : triplet valence edge at Gamma without and with the d states
  A            : anion weight of the edge state without d states
  D            : E0 - eps_d
Model: T = 4/3 (Vpps + 2 Vppp), W = 4/3 Vpds - 8/(3 sqrt 3) Vpdp,
       E = T^2/(E-eps_c) + W^2/(E-eps_d).
The filled d levels and the anion p levels come from spherical spin-restricted
LDA atoms in the def2-TZVP basis; the empty Al d level and the crystal couplings
are chosen.

Limits: the valence maximum is taken to lie at Gamma, as in the real crystals. The
s states that help to place it there are left out, since they do not couple to
the triplet at Gamma. Empty d states are included for Al only, not for Ga, Cd or
Hg. An empty Ga level equal to the Al one would halve the AlAs-GaAs offset, and a
more strongly coupled one can reverse its sign. Ga 3d is given the Cd coupling,
which overstates the push from this compact shell.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from pyscf import gto, dft

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10  # angstrom
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
OCTA = np.vstack([np.eye(3), -np.eye(3)])


# ---------- geometry factors from explicit Gaussian overlap integrals ----------
def overlap_sum(directions):
    """Sum over neighbours of <cation p,d | anion p>, an 8 x 3 matrix."""
    total = np.zeros((8, 3))
    for n in directions:
        pair = gto.M(atom=[["Zn", (0.0, 0.0, 0.0)], ["Te", tuple(4.9 * n)]],
                     unit="Bohr", verbose=0,
                     basis={"Zn": [[1, [0.3, 1.0]], [2, [0.5, 1.0]]],
                            "Te": [[1, [0.25, 1.0]]]})
        total += pair.intor("int1e_ovlp")[:8, 8:]
    return total


def gamma_pp(sigma, pi):
    return 4 / 3 * (sigma + 2 * pi)


def gamma_pd(sigma, pi):
    return 4 / 3 * sigma - 8 / (3 * np.sqrt(3)) * pi


single = overlap_sum(np.array([[0.0, 0.0, 1.0]]))
# d functions are ordered xy, yz, z2, xz, x2-y2 after the three p functions
expected = np.zeros((8, 3))
expected[:3] = gamma_pp(single[2, 2], single[0, 0]) * np.eye(3)
for d_row, p_col in ((3, 2), (4, 0), (6, 1)):
    expected[d_row, p_col] = gamma_pd(single[5, 2], single[6, 0])
assert abs(expected[4, 0]) > 1e-3
assert np.allclose(overlap_sum(TETRA), expected, atol=1e-10)
assert np.allclose(overlap_sum(OCTA)[3:], 0, atol=1e-10)


# ---------- triplet valence edge of the crystal model at Gamma ----------
def edge_without_d(eps_c, T):
    return eps_c / 2 - np.sqrt(eps_c**2 / 4 + T**2)


def anion_weight(eps_c, T):
    return 1 / (1 + T**2 / (edge_without_d(eps_c, T) - eps_c)**2)


def edge_state(eps_c, T, eps_d, W):
    """Diagonalize the triplet block; order: anion p, cation p, cation d."""
    values, vectors = np.linalg.eigh(
        np.array([[0, T, W], [T, eps_c, 0], [W, 0, eps_d]], float))
    index = 1 if eps_d < edge_without_d(eps_c, T) else 0
    return values[index], vectors[:, index]


def shift_bounds(eps_c, T, eps_d, W):
    A, D = anion_weight(eps_c, T), edge_without_d(eps_c, T) - eps_d
    return (-D + np.sqrt(D**2 + 4 * A * W**2)) / 2, A * W**2 / D


def full_gamma_hamiltonian(eps_c, eps_d, pps, ppp, pds, pdp):
    """Explicit neighbour sum with d orbitals as traceless symmetric tensors."""
    x, y, z = np.eye(3)
    tensors = [(np.outer(a, b) + np.outer(b, a)) / np.sqrt(2)
               for a, b in ((x, y), (y, z), (x, z))]
    tensors += [np.diag([-1, -1, 2]) / np.sqrt(6), np.diag([1, -1, 0]) / np.sqrt(2)]
    H = np.diag([0.0] * 3 + [eps_c] * 3 + [eps_d] * 5)
    for n in TETRA:
        along = np.outer(n, n)
        H[:3, 3:6] += pps * along + ppp * (np.eye(3) - along)
        for j, Q in enumerate(tensors):
            nQn = n @ Q @ n
            H[:3, 6 + j] += (pds * np.sqrt(1.5) * nQn * n
                             + pdp * np.sqrt(2) * (Q @ n - nQn * n))
    H[3:, :3] = H[:3, 3:].T
    return H


rng = np.random.default_rng(7)
for _ in range(500):
    eps_c, T, W = rng.uniform(2, 8), rng.uniform(0.3, 3), rng.uniform(0.2, 3)
    E0 = edge_without_d(eps_c, T)
    deep = E0 - rng.uniform(1, 15)
    E, vector = edge_state(eps_c, T, deep, W)
    two_level, perturbative = shift_bounds(eps_c, T, deep, W)
    assert 0 < E - E0 <= two_level + 1e-10 <= perturbative + 2e-10
    assert W * vector[0] * vector[2] > 0  # p-d antibonding
    assert np.isclose((vector[2] / vector[0])**2, W**2 / (E - deep)**2, rtol=1e-7)
    high = E0 + rng.uniform(1, 15)
    assert edge_state(eps_c, T, high, W)[0] < E0


# ---------- free atoms ----------
def build_atom(symbol, position=(0.0, 0.0, 0.0)):
    heavy = symbol in ("Cd", "Hg", "Te")
    return gto.M(atom=[[symbol, tuple(position)]], unit="Bohr", basis="def2-tzvp",
                 ecp="def2-tzvp" if heavy else {}, spin=None, verbose=0)


def solve_atom(symbol, letter, xc="lda,vwn"):
    """Highest occupied shell of given angular type: energy, rms radius, orbitals."""
    mol = build_atom(symbol)
    mf = dft.rks.RKS(mol)
    mf.xc, mf.conv_tol, mf.max_cycle = xc, 1e-9, 100

    def spherical_occupation(mo_energy=None, mo_coeff=None):
        energies = mf.mo_energy if mo_energy is None else mo_energy
        order, occupation = np.argsort(energies), np.zeros(len(energies))
        remaining, start = float(mol.nelectron), 0
        while remaining > 1e-9:
            shell = [k for k in order[start:]
                     if abs(energies[k] - energies[order[start]]) < 1e-3]
            placed = min(remaining, 2.0 * len(shell))
            occupation[shell] = placed / len(shell)
            remaining -= placed
            start += len(shell)
        return occupation

    mf.get_occ = spherical_occupation
    mf.kernel()
    assert mf.converged, symbol
    letters = np.array([label[2][-1] for label in mol.ao_labels(fmt=None)])
    chosen = []
    for k in np.argsort(mf.mo_energy):
        weights = {q: np.sum(mf.mo_coeff[letters == q, k]**2) for q in set(letters)}
        if mf.mo_occ[k] > 1e-6 and max(weights, key=weights.get) == letter:
            chosen.append(k)
    chosen = chosen[-(5 if letter == "d" else 3):]
    C = mf.mo_coeff[:, chosen]
    assert np.ptp(mf.mo_energy[chosen]) < 1e-3
    radius = np.sqrt(np.trace(C.T @ mol.intor("int1e_r2") @ C) / len(chosen))
    return np.mean(mf.mo_energy[chosen]) * HARTREE, radius * BOHR, C


cd, hg, ga = (solve_atom(s, "d") for s in ("Cd", "Hg", "Ga"))
te, arsenic = solve_atom("Te", "p"), solve_atom("As", "p")
cd_hf, hg_hf = (solve_atom(s, "d", "HF")[0] for s in ("Cd", "Hg"))
assert hg[0] > cd[0] and hg_hf > cd_hf
assert hg[1] > cd[1]

BOND = 2.8  # angstrom, chosen common bond length


def tetrahedral_overlap(symbol, d_orbitals):
    """Gamma-summed overlap of an atomic d shell with four Te p shells."""
    cation, total = build_atom(symbol), 0
    for n in TETRA:
        S = gto.intor_cross("int1e_ovlp", cation, build_atom("Te", n * BOND / BOHR))
        total = total + d_orbitals.T @ S @ te[2]
    singular = np.linalg.svd(total, compute_uv=False)
    assert np.ptp(singular) < 1e-3 * singular[0]  # one triplet coupling only
    return np.mean(singular)


overlap_cd = tetrahedral_overlap("Cd", cd[2])
overlap_hg = tetrahedral_overlap("Hg", hg[2])
ratio = overlap_hg / overlap_cd
assert ratio > 1

# ---------- worked example ----------
EPS_C, PPS, PPP, PDS, PDP, AL_D = 4.0, 2.5, -0.5, -0.6, 0.3, 12.0
T, W = gamma_pp(PPS, PPP), gamma_pd(PDS, PDP)
E0, A = edge_without_d(EPS_C, T), anion_weight(EPS_C, T)
level_cd, level_hg, level_ga = cd[0] - te[0], hg[0] - te[0], ga[0] - arsenic[0]
assert max(level_cd, level_hg, level_ga) < E0

cases = {"CdTe": (level_cd, 1.0), "HgTe": (level_hg, ratio),
         "HgTe, Cd coupling": (level_hg, 1.0),
         "HgTe, Cd depth": (level_cd, ratio), "GaAs": (level_ga, 1.0)}
edge = {}
for name, (eps_d, scale) in cases.items():
    edge[name] = edge_state(EPS_C, T, eps_d, W * scale)[0]
    spectrum = np.linalg.eigvalsh(full_gamma_hamiltonian(
        EPS_C, eps_d, PPS, PPP, PDS * scale, PDP * scale))
    root = brentq(lambda e: e - T**2 / (e - EPS_C) - (W * scale)**2 / (e - eps_d),
                  eps_d + 1e-7, EPS_C - 1e-7, xtol=1e-12)
    assert np.allclose(spectrum[5:8], root, atol=1e-8)
    assert np.isclose(edge[name], root, atol=1e-8)
edge["AlAs"] = edge_state(EPS_C, T, AL_D, W)[0]
spectrum = np.linalg.eigvalsh(full_gamma_hamiltonian(EPS_C, AL_D, PPS, PPP, PDS, PDP))
assert np.allclose(spectrum[:3], edge["AlAs"], atol=1e-8)
assert edge["HgTe"] > edge["CdTe"] and edge["GaAs"] > E0 > edge["AlAs"]


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("LDA level Cd 4d", cd[0])
show("LDA level Hg 5d", hg[0])
show("LDA level Te 5p", te[0])
show("LDA level Ga 3d", ga[0])
show("LDA level As 4p", arsenic[0])
show("Hartree-Fock level Cd 4d", cd_hf)
show("Hartree-Fock level Hg 5d", hg_hf)
show("rms radius Cd 4d", cd[1], "angstrom")
show("rms radius Hg 5d", hg[1], "angstrom")
show("chosen bond length for overlaps", BOND, "angstrom", 1)
show("summed overlap Cd 4d - Te 5p", overlap_cd, "", 4)
show("summed overlap Hg 5d - Te 5p", overlap_hg, "", 4)
show("overlap ratio Hg/Cd", ratio, "")
show("model cation p level", EPS_C, digits=1)
show("model V_pp sigma", PPS, digits=1)
show("model V_pp pi", PPP, digits=1)
show("model V_pd sigma", PDS, digits=1)
show("model V_pd pi", PDP, digits=1)
show("model empty Al d level", AL_D, digits=1)
show("coupling T", T)
show("coupling W (Cd, Ga, Al)", W)
show("coupling W (Hg)", W * ratio)
show("edge without d states E0", E0)
show("anion weight A without d states", A, "")
for name in ("CdTe", "HgTe", "GaAs"):
    eps_d, scale = cases[name]
    two_level, perturbative = shift_bounds(EPS_C, T, eps_d, W * scale)
    vector = edge_state(EPS_C, T, eps_d, W * scale)[1]
    show(f"{name} d level from anion p", eps_d)
    show(f"{name} edge E", edge[name])
    show(f"{name} upward shift", edge[name] - E0)
    show(f"{name} two-level bound", two_level)
    show(f"{name} perturbative bound", perturbative)
    show(f"{name} d weight at edge", vector[2]**2, "")
show("AlAs edge E with empty d", edge["AlAs"])
show("AlAs shift from empty d", edge["AlAs"] - E0)
show("CdTe-HgTe offset, depth alone", edge["HgTe, Cd coupling"] - edge["CdTe"])
show("CdTe-HgTe offset, coupling alone", edge["HgTe, Cd depth"] - edge["CdTe"])
show("CdTe-HgTe offset, both", edge["HgTe"] - edge["CdTe"])
show("AlAs-GaAs offset, Al without d", edge["GaAs"] - E0)
show("AlAs-GaAs offset, empty d on Al but not on Ga", edge["GaAs"] - edge["AlAs"])
show("E0 change for cation p level +0.5 eV", edge_without_d(EPS_C + 0.5, T) - E0)
print("every check passed")
```

Printed output:

```
LDA level Cd 4d: -11.694 eV
LDA level Hg 5d: -10.063 eV
LDA level Te 5p: -6.097 eV
LDA level Ga 3d: -20.082 eV
LDA level As 4p: -5.245 eV
Hartree-Fock level Cd 4d: -19.589 eV
Hartree-Fock level Hg 5d: -16.437 eV
rms radius Cd 4d: 0.757 angstrom
rms radius Hg 5d: 0.873 angstrom
chosen bond length for overlaps: 2.8 angstrom
summed overlap Cd 4d - Te 5p: 0.1676
summed overlap Hg 5d - Te 5p: 0.2230
overlap ratio Hg/Cd: 1.331
model cation p level: 4.0 eV
model V_pp sigma: 2.5 eV
model V_pp pi: -0.5 eV
model V_pd sigma: -0.6 eV
model V_pd pi: 0.3 eV
model empty Al d level: 12.0 eV
coupling T: 2.000 eV
coupling W (Cd, Ga, Al): -1.262 eV
coupling W (Hg): -1.679 eV
edge without d states E0: -0.828 eV
anion weight A without d states: 0.854
CdTe d level from anion p: -5.598 eV
CdTe edge E: -0.561 eV
CdTe upward shift: 0.268 eV
CdTe two-level bound: 0.270 eV
CdTe perturbative bound: 0.285 eV
CdTe d weight at edge: 0.050
HgTe d level from anion p: -3.966 eV
HgTe edge E: -0.203 eV
HgTe upward shift: 0.626 eV
HgTe two-level bound: 0.638 eV
HgTe perturbative bound: 0.767 eV
HgTe d weight at edge: 0.140
GaAs d level from anion p: -14.837 eV
GaAs edge E: -0.732 eV
GaAs upward shift: 0.096 eV
GaAs two-level bound: 0.096 eV
GaAs perturbative bound: 0.097 eV
GaAs d weight at edge: 0.007
AlAs edge E with empty d: -0.934 eV
AlAs shift from empty d: -0.105 eV
CdTe-HgTe offset, depth alone: 0.114 eV
CdTe-HgTe offset, coupling alone: 0.186 eV
CdTe-HgTe offset, both: 0.358 eV
AlAs-GaAs offset, Al without d: 0.096 eV
AlAs-GaAs offset, empty d on Al but not on Ga: 0.201 eV
E0 change for cation p level +0.5 eV: 0.068 eV
every check passed
```
